# Escape of an Adatom from a Circular Terrace Through One Narrow Opening: test program

```python
"""Mean escape time of an adatom from a circular terrace with one edge opening.

Result under test, averaged over a uniform landing point:
    tau = (R^2/D) * (1/8 - ln sin(e/2)),  which tends to (R^2/D)*(ln(2/e) + 1/8)
R: terrace radius, D: diffusion constant, e: angular half-width of the opening.
The opening absorbs and the rest of the edge reflects. Also tested: the
dependence on the starting point farther than 0.6 R from the middle of the
opening, a resistive opening, leakage over the rest of the edge, and the number of adatoms found by a newly landed one.
Lattice times are in units of 1/k, k = hop rate per bond, lengths in spacings.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import spsolve


def mean_formula(e):
    return 0.125 - np.log(np.sin(e / 2))


def field_formula(z, e):
    root = np.sqrt(1 - z * np.exp(1j * e)) * np.sqrt(1 - z * np.exp(-1j * e))
    return (1 - abs(z)**2) / 4 + np.log(abs(1 - z + root) / (2 * np.sin(e / 2)))


def finite_volume(e, n_theta, length=0.0):
    """Upper half of the unit disk, D = 1; length = D/(transfer velocity)."""
    n_r = n_theta * 5 // 16
    dr, dt = 1 / n_r, np.pi / n_theta
    r = (np.arange(n_r) + 0.5) * dr
    theta = (np.arange(n_theta) + 0.5) * dt
    index = np.arange(n_r * n_theta).reshape(n_r, n_theta)
    g_rad = np.repeat((np.arange(1, n_r) * dr * dt / dr)[:, None], n_theta, 1)
    g_ang = np.repeat((dr / (r * dt))[:, None], n_theta - 1, 1)
    a = np.concatenate([index[:-1].ravel(), index[:, :-1].ravel()])
    b = np.concatenate([index[1:].ravel(), index[:, 1:].ravel()])
    g = np.concatenate([g_rad.ravel(), g_ang.ravel()])
    n = index.size
    diagonal = np.bincount(a, g, n) + np.bincount(b, g, n)
    diagonal[index[-1, theta < e]] += dt / (dr / 2 + length)
    off = coo_matrix((g, (a, b)), shape=(n, n))
    area = np.repeat((r * dr * dt)[:, None], n_theta, 1)
    u = spsolve((diags(diagonal) - off - off.T).tocsc(), area.ravel())
    u = u.reshape(n_r, n_theta)
    z = r[:, None] * np.exp(1j * theta[None, :])
    return np.sum(u * area) / np.sum(area), u, z, area


def boundary_integral(e, length=0.0, n=400):
    """Solve for the outflow on the opening; return the disk-mean time."""
    edges = -e * np.cos(np.pi * np.arange(n + 1) / n)
    mid, width = (edges[1:] + edges[:-1]) / 2, np.diff(edges)

    def primitive(t):
        return t * np.log(abs(t)) - t
    kernel = (primitive(edges[None, 1:] - mid[:, None])
              - primitive(edges[None, :-1] - mid[:, None]))
    gap = mid[:, None] - mid[None, :]
    kernel += np.log(np.sinc(gap / (2 * np.pi))) * width[None, :]
    system = np.zeros((n + 1, n + 1))
    system[:n, :n] = length * np.eye(n) - kernel / np.pi
    system[:n, n] = -1
    system[n, :n] = width
    rhs = np.zeros(n + 1)
    rhs[n] = np.pi
    return np.linalg.solve(system, rhs)[n] + 0.125


def build_lattice(radius):
    """Triangular lattice disk: neighbour table (-1 = outside), bond angles."""
    m = int(1.2 * radius) + 3
    i, j = np.meshgrid(np.arange(-m, m + 1), np.arange(-m, m + 1), indexing="ij")
    inside = (i + j / 2)**2 + 0.75 * j**2 <= radius**2
    label = -np.ones(i.shape, int)
    label[inside] = np.arange(inside.sum())
    si, sj = i[inside], j[inside]
    neighbours, angles = [], []
    for di, dj in ((1, 0), (0, 1), (-1, 1), (-1, 0), (0, -1), (1, -1)):
        neighbours.append(label[si + di + m, sj + dj + m])
        mi, mj = si + di / 2, sj + dj / 2
        angles.append(np.arctan2(np.sqrt(0.75) * mj, mi + mj / 2))
    return np.array(neighbours).T, np.array(angles).T


def lattice_times(lattice, e, s_open=1.0, s_rest=0.0):
    """Mean escape time from every site; s = hop factor across the edge."""
    nb, angle = lattice
    n = len(nb)
    out = nb < 0
    escape = np.where(abs(angle) < e, s_open, s_rest) * out
    rows, cols = np.nonzero(~out)
    off = coo_matrix((np.ones(len(rows)), (rows, nb[rows, cols])), shape=(n, n))
    diagonal = (~out).sum(1) + escape.sum(1)
    return spsolve((diags(diagonal) - off).tocsc(), np.ones(n))


# --- full field and mean from the differential equation ---
e_test = np.pi / 10
coarse = finite_volume(e_test, 160)[0]
fine, u, z, area = finite_volume(e_test, 320)
fv_mean = 2 * fine - coarse            # removes the first-order mesh error
assert abs(fv_mean - mean_formula(e_test)) < 0.01
exact_field = field_formula(z, e_test)
assert abs(np.sum(exact_field * area) / np.sum(area) - mean_formula(e_test)) < 2e-3
far = abs(z - 1) > 0.6
shape_error = np.max(abs((u - fine) - (exact_field - mean_formula(e_test)))[far])
assert shape_error < 5e-3

# --- small openings, and the slope per factor of two in e ---
small = [0.1, 0.01, 0.001]
bie = [boundary_integral(e) for e in small]
for e, value in zip(small, bie):
    assert abs(value - mean_formula(e)) < 1e-3
    assert abs(value - np.log(2 / e) - 0.125) < 2e-3
assert abs(boundary_integral(0.005) - bie[1] - np.log(2)) < 1e-3

# --- opening with a finite transfer velocity ---
resist = 0.05
fv_resist = (2 * finite_volume(e_test, 320, resist)[0]
             - finite_volume(e_test, 160, resist)[0])
assert abs(fv_resist - boundary_integral(e_test, resist)) < 0.01


def uniform_flux_mean(e):
    span = 2 * e
    return 0.125 - quad(lambda x: 2 * (span - x) / span**2
                        * np.log(2 * np.sin(x / 2)), 0, span)[0]


delta = uniform_flux_mean(0.1) - mean_formula(0.1)
assert abs(delta - (1.5 - 2 * np.log(2))) < 2e-3
added = np.pi * resist / (2 * 0.1)
excess = boundary_integral(0.1, resist) - mean_formula(0.1) - added
assert 0 < excess < delta

# --- random walks: backward equation and number found on arrival ---
rng = np.random.default_rng(7)
tiny = build_lattice(6.0)
nb_t, ang_t = tiny
tiny_mean = lattice_times(tiny, 0.4).mean()
walkers = 20000
site = rng.integers(len(nb_t), size=walkers)
attempts = np.zeros(walkers, int)
alive = np.arange(walkers)
while len(alive):
    bond = rng.integers(6, size=len(alive))
    here = site[alive]
    target = nb_t[here, bond]
    gone = (target < 0) & (abs(ang_t[here, bond]) < 0.4)
    site[alive] = np.where(target < 0, here, target)
    attempts[alive] += 1
    alive = alive[~gone]
stay = rng.gamma(attempts, 1 / 6)
assert abs(stay.mean() / tiny_mean - 1) < 0.04     # sampling error near 1 %
arrival = np.cumsum(rng.exponential(2 * tiny_mean, walkers))
departed = np.searchsorted(np.sort(arrival + stay), arrival)
found = (np.arange(walkers) - departed)[500:].mean()
assert abs(found / 0.5 - 1) < 0.08                # sampling error near 2 %

# --- lattice approaches the continuum, D = 3/2 in lattice units ---
big = lattice_times(build_lattice(80.0), 0.3).mean() * 1.5 / 80**2
assert abs(big / mean_formula(0.3) - 1) < 0.03

# --- worked example: rough parameters in the regime of Ir on Ir(111) ---
spacing, barrier, attempt, temp = 0.27, 0.30, 1e12, 350.0
flux, R, e = 0.01, 10.0, 0.1
kT = constants.k * temp / constants.e
k = attempt * np.exp(-barrier / kT)
D = 1.5 * k * spacing**2
unit = R**2 / D
tau = unit * mean_formula(e)
open_tau = unit * mean_formula(np.pi)
sites = np.pi * R**2 / (np.sqrt(0.75) * spacing**2)
rate = flux * sites
pairs, pairs_open = rate**2 * tau / flux, rate**2 * open_tau / flux

lattice = build_lattice(R / spacing)
nb, angle = lattice
n = len(nb)
outward = nb < 0
n_open = int((outward & (abs(angle) < e)).sum())
rest = (outward & (abs(angle) >= e)).sum(1)
T0 = lattice_times(lattice, e)
t0 = T0.mean()
assert abs(t0 / k / tau - 1) < 0.12
open_lattice = lattice_times(lattice, 4.0).mean() / k
assert abs(open_lattice / open_tau - 1) < 0.06

# edge conductance of a round edge: kappa = (6/pi) k s a
leak_unit = n / outward.sum()
assert abs(leak_unit / ((R / spacing) * np.pi / 12) - 1) < 0.05
leak = []
for step_barrier in (0.1, 0.2, 0.3):
    s = np.exp(-step_barrier / kT)
    T1 = lattice_times(lattice, e, 1.0, s)
    identity = s * np.sum(rest * T0 * T1) / n
    assert abs((t0 - T1.mean()) / identity - 1) < 1e-6
    added_rates = 1 / (1 / t0 + s * rest.sum() / n)
    leak.append((step_barrier, T1.mean() / t0, added_rates / t0))
assert abs(leak[1][2] / leak[1][1] - 1) < 0.05
assert abs(leak[2][2] / leak[2][1] - 1) < 0.02
equal_barrier = kT * np.log(t0 * rest.sum() / n)
at_equal = lattice_times(lattice, e, 1.0, np.exp(-equal_barrier / kT)).mean() / t0
assert 0.4 < at_equal < 0.6

# residual barrier at the opening: bounds from the dissipation principle
s_res = np.exp(-0.1 / kT)
t_res = lattice_times(lattice, e, s_res).mean()
extra = n / n_open * (1 / s_res - 1)
assert t0 + extra <= t_res * (1 + 1e-9)
assert t_res < t0 + extra + 0.2 * (R / spacing)**2 / 1.5

us = 1e6
print(f"finite volume, extrapolated from two meshes, e=pi/10: tau D/R^2 = {fv_mean:.4f}; formula {mean_formula(e_test):.4f}")
for ee, value in zip(small, bie):
    print(f"boundary integral, e={ee:g} rad: {value:.4f}; formula {mean_formula(ee):.4f};"
          f" bare ln(1/e) {np.log(1/ee):.4f}")
print(f"resistive opening, e=0.1, D/(kappa R)={resist}: added term {added:.4f},"
      f" excess {excess:.4f}, bound {delta:.4f}")
print(f"random walks / backward equation: {stay.mean()/tiny_mean:.4f}")
print(f"atoms found on arrival: {found:.3f}; rate times mean time: 0.500 (set)")
print(f"lattice R=80 spacings, e=0.3: ratio to continuum {big/mean_formula(0.3):.4f}")
print(f"input spacing {spacing} nm, hop barrier {barrier} eV, attempt rate {attempt:.0e} 1/s")
print(f"input T {temp:.0f} K, flux {flux} ML/s, R {R:.0f} nm, e {e} rad")
print(f"opening width {2*e*R:.1f} nm; kT {kT:.5f} eV; hop rate per bond {k:.3e} 1/s")
print(f"D = {D:.3e} nm^2/s = {D*1e-14:.3e} cm^2/s")
print(f"R^2/D = {unit*us:.2f} microseconds")
print(f"mean escape time tau = {tau*us:.2f} microseconds")
print(f"bare (R^2/D) ln(1/e) = {unit*np.log(1/e)*us:.2f} microseconds")
print(f"fully open edge R^2/(8D) = {open_tau*us:.2f} microseconds; ratio {tau/open_tau:.1f}")
for name, point in (("centre", 0), ("opposite edge", -1), ("1 nm inside opening", 1 - 1 / R)):
    print(f"start at {name}: {unit*field_formula(point + 0j, e)*us:.2f} microseconds")
for ee in (0.4, 0.2, 0.1, 0.05):
    lat = lattice_times(lattice, ee).mean() / k
    print(f"e={ee} rad: continuum {unit*mean_formula(ee)*us:.2f}, lattice {lat*us:.2f} microseconds")
print(f"sites: continuum {sites:.0f}, lattice {n}; open bonds {n_open}, other edge bonds {rest.sum()}")
print(f"arrival rate {rate:.2f} 1/s; mean interval {1e3/rate:.2f} ms; atoms found {rate*tau:.5f}")
print(f"pairs per monolayer time: one opening {pairs:.2f}, open edge {pairs_open:.3f}")
print(f"continuum radius for one pair per monolayer time: one opening {R*pairs**(-1/6):.2f} nm,"
      f" open edge {R*pairs_open**(-1/6):.2f} nm")
for b, actual, estimate in leak:
    print(f"step barrier {b} eV: tau/tau0 lattice {actual:.4f}, added rates {estimate:.4f}")
print(f"step barrier for equal leakage {equal_barrier:.3f} eV; lattice tau/tau0 there {at_equal:.3f}")
print(f"residual opening barrier 0.1 eV: tau/tau0 = {t_res/t0:.2f}")
print(f"hop barrier changed by 0.05 eV: D changes by factor {np.exp(0.05/kT):.2f}")
print("tests ok")
```

It prints:

```
finite volume, extrapolated from two meshes, e=pi/10: tau D/R^2 = 1.9801; formula 1.9801
boundary integral, e=0.1 rad: 3.1212; formula 3.1211; bare ln(1/e) 2.3026
boundary integral, e=0.01 rad: 5.4233; formula 5.4233; bare ln(1/e) 4.6052
boundary integral, e=0.001 rad: 7.7259; formula 7.7259; bare ln(1/e) 6.9078
resistive opening, e=0.1, D/(kappa R)=0.05: added term 0.7854, excess 0.0837, bound 0.1136
random walks / backward equation: 1.0088
atoms found on arrival: 0.506; rate times mean time: 0.500 (set)
lattice R=80 spacings, e=0.3: ratio to continuum 1.0239
input spacing 0.27 nm, hop barrier 0.3 eV, attempt rate 1e+12 1/s
input T 350 K, flux 0.01 ML/s, R 10 nm, e 0.1 rad
opening width 2.0 nm; kT 0.03016 eV; hop rate per bond 4.788e+07 1/s
D = 5.236e+06 nm^2/s = 5.236e-08 cm^2/s
R^2/D = 19.10 microseconds
mean escape time tau = 59.61 microseconds
bare (R^2/D) ln(1/e) = 43.98 microseconds
fully open edge R^2/(8D) = 2.39 microseconds; ratio 25.0
start at centre: 62.00 microseconds
start at opposite edge: 70.45 microseconds
start at 1 nm inside opening: 17.46 microseconds
e=0.4 rad: continuum 33.25, lattice 34.96 microseconds
e=0.2 rad: continuum 46.39, lattice 50.18 microseconds
e=0.1 rad: continuum 59.61, lattice 64.59 microseconds
e=0.05 rad: continuum 72.84, lattice 82.80 microseconds
sites: continuum 4976, lattice 4969; open bonds 17, other edge bonds 493
arrival rate 49.76 1/s; mean interval 20.10 ms; atoms found 0.00297
pairs per monolayer time: one opening 14.76, open edge 0.591
continuum radius for one pair per monolayer time: one opening 6.38 nm, open edge 10.92 nm
step barrier 0.1 eV: tau/tau0 lattice 0.1117, added rates 0.0823
step barrier 0.2 eV: tau/tau0 lattice 0.7094, added rates 0.7119
step barrier 0.3 eV: tau/tau0 lattice 0.9851, added rates 0.9855
step barrier for equal leakage 0.173 eV; lattice tau/tau0 there 0.503
residual opening barrier 0.1 eV: tau/tau0 = 3.54
hop barrier changed by 0.05 eV: D changes by factor 5.25
tests ok
```
